\section*{Five-fold twinned silver particles: comments on the modified Wulff shape and its crossover size}

\paragraph{1. The statement and its premises.}
A five-fold twinned fcc particle consists of five segments around a common $[110]$ axis, each joined to its two neighbours by $\{111\}$ twin planes. The statement has three parts. Each segment is a Wulff shape cut by its twin planes at a distance proportional to $\gamma_t/2$, where $\gamma_t$ is the twin-boundary energy per area. Closing the angular gap between the segments costs an elastic energy proportional to the volume. The twinned particle therefore has the lower energy below a certain size, provided that its surface term is the smaller one.

The premises are these.
\begin{itemize}
\item The free surfaces have energies $\gamma_{111}$ and $\gamma_{100}$ per area, independent of strain. No plane of another orientation cuts the shapes found below.
\item Twin boundaries are planar, and the five segments have equal volumes $V/5$.
\item The volume $V$ and all facet areas refer to the unstrained crystal, so equal $V$ means equal amounts of material.
\item Edge energies and the energy of the axis line, apart from its elastic field, are left out.
\item Elasticity is linear and isotropic, with shear modulus $G$ and Poisson ratio $\nu$. The elastic energy per volume is that of a long cylinder with the same angular gap, whatever the facets.
\end{itemize}
By the last premise the elastic energy is the same for all shapes of given $V$, so the shape follows from the surface and twin energies. Two ratios describe these:
\begin{equation}
\beta=\frac{\gamma_{100}}{\gamma_{111}},\qquad \tau=\frac{\gamma_t}{2\gamma_{111}},\qquad 0<\tau<1 .
\end{equation}

\paragraph{2. Why half the twin energy, and why a Wulff shape.}
A twin boundary belongs to two segments. Assigning half of its energy to each makes the total a sum of five separate segment energies. For one segment $K$, let $f(\mathbf n)$ be the energy per area of a face with outward normal $\mathbf n$, divided by $\gamma_{111}$. On the two twin normals $f=\tau$; elsewhere $f$ is the free-surface value. Define
\begin{equation}
P=\{\mathbf x:\ \mathbf x\cdot\mathbf n\le f(\mathbf n)\ \text{for all }\mathbf n\},\qquad
h(\mathbf n)=\max_{\mathbf x\in P}\mathbf x\cdot\mathbf n\le f(\mathbf n).
\end{equation}
Let $K$ be a polyhedron and $K+\epsilon P$ the set of all sums $\mathbf k+\epsilon\mathbf p$. To first order in $\epsilon$ this set adds at most a slab of thickness $\epsilon h$ on each face. The Brunn--Minkowski theorem, $|K+\epsilon P|^{1/3}\ge|K|^{1/3}+\epsilon|P|^{1/3}$, then gives
\begin{equation}
\int_{\partial K} f\,dA\ \ge\ \int_{\partial K} h\,dA\ \ge\ 3\,|K|^{2/3}|P|^{1/3}.
\label{bound}
\end{equation}
If part of a face with a twin normal is exposed instead of joined, it costs $\gamma_{111}$, which exceeds $\gamma_t/2$. The bound therefore still holds.

For $K=\ell P$ the bound is reached. Each face of $P$ lies at distance $f$ from the origin, and the pyramids from the origin to the faces fill $P$, so $\int f\,dA=3|P|$. Scaling multiplies this by $\ell^2$, and $|K|=\ell^3|P|$.

\paragraph{3. Why the segment volumes are prescribed.}
The bound for five segments contains $\sum_i V_i^{2/3}$. This sum is concave in the $V_i$, so at fixed total volume equal segments maximise it. Equal volumes are thus a constraint that defines the centred particle. They do not come out of the minimisation.

\paragraph{4. The faces of one segment.}
Take $x$ along $[001]$, $y$ along $[1\bar10]$ and $z$ along $[110]$. The eight $\{111\}$ normals are $(\pm1,\pm\sqrt2,0)/\sqrt3$ and $(\pm1,0,\pm\sqrt2)/\sqrt3$. The six $\{100\}$ normals are $(\pm1,0,0)$ and $(0,\pm1,\pm1)/\sqrt2$. Let the twin faces have the outward normals $(-1,\pm\sqrt2,0)/\sqrt3$. Then $P$ is given by
\begin{align}
-x+\sqrt2\,|y|&\le\sqrt3\,\tau &&\text{(twin faces)},\label{twin}\\
x+\sqrt2\,|y|&\le\sqrt3 &&\text{(notch faces)},\label{notch}\\
|x|+\sqrt2\,|z|&\le\sqrt3 &&\text{(caps)},\label{cap}\\
x&\le\beta &&\text{(outer (001) facet)}.
\end{align}
The four inclined $\{100\}$ planes require $|y|+|z|\le\sqrt2\,\beta$. Adding \eqref{twin} to \eqref{cap}, with $|x|\ge x$, gives $\sqrt2(|y|+|z|)\le\sqrt3(1+\tau)$. These planes therefore do not cut $P$ if
\begin{equation}
\tfrac{\sqrt3}{2}(1+\tau)\le\beta<\sqrt3 .
\label{range}
\end{equation}
The same range keeps the plane $x=-\beta$ outside $P$, because $x\ge-\sqrt3\,\tau$ and $\tau<1$. The upper limit leaves the outer (001) facet a positive area. The range \eqref{range} is assumed from here on.

\paragraph{5. Where the notches come from.}
Equality in both \eqref{twin} and \eqref{notch} gives the edge between a twin face and a notch face,
\begin{equation}
x_n=\tfrac{\sqrt3}{2}(1-\tau).
\end{equation}
Since $x_n<\beta$, the notch faces have positive area. Their normals have scalar product $1/3$ with the adjacent twin normals, so the interior angle at this edge is $\pi-\arccos(1/3)$. Two such angles meet at a twin boundary. Before the gap is closed their sum is
\begin{equation}
2\pi-2\arccos\tfrac13>\pi ,
\end{equation}
because $\arccos(1/3)<\pi/2$. The edge is re-entrant: this is the Marks notch.

The segments also fit together. The reflection $y\to-y$ maps one twin face of $P$ onto the other, and all five segments are congruent. When their inner edges are brought together, neighbouring twin faces coincide once the gap is closed. The inner edge lies at $x=-\sqrt3\,\tau$, so for $\tau>0$ the Wulff origins of the segments lie off the common axis.

\paragraph{6. The volume of the cut segment.}
At given $x$ the section of $P$ is a rectangle. Its half-width is the smaller of $(x+\sqrt3\tau)/\sqrt2$ and $(\sqrt3-x)/\sqrt2$, and its half-height is $(\sqrt3-|x|)/\sqrt2$. The area is four times their product. Hence $v=|P|$ is
\begin{align}
v={}&2\int_{-\sqrt3\tau}^{0}(x+\sqrt3\tau)(\sqrt3+x)\,dx
+2\int_0^{x_n}(x+\sqrt3\tau)(\sqrt3-x)\,dx\nonumber\\
&+2\int_{x_n}^{\beta}(\sqrt3-x)^2\,dx .
\end{align}
The three terms are, in order,
\begin{gather}
\tfrac{\sqrt3}{4}(12\tau^2-4\tau^3),\qquad
\tfrac{\sqrt3}{4}\left[12\tau(1-\tau)+2(1-\tau)^3\right],\nonumber\\
\tfrac{\sqrt3}{4}(1+\tau)^3-\tfrac23(\sqrt3-\beta)^3 .
\end{gather}
Their sum is
\begin{equation}
v=\tfrac{\sqrt3}{4}\left(3+9\tau+9\tau^2-5\tau^3\right)-\tfrac23(\sqrt3-\beta)^3 .
\label{v}
\end{equation}

\paragraph{7. The single crystal for comparison.}
Without twins, the $\{111\}$ planes at unit distance form an octahedron of volume $4\sqrt3$. Each $\{100\}$ plane at distance $\beta$ removes a pyramid of height $\sqrt3-\beta$ and base area $2(\sqrt3-\beta)^2$. By \eqref{range} the six pyramids do not overlap, so the Wulff volume is
\begin{equation}
w=4\sqrt3-4(\sqrt3-\beta)^3 .
\label{w}
\end{equation}
Equality in \eqref{bound}, applied to one crystal of volume $V$ and to five segments of volume $V/5$, gives the surface terms $a_sV^{2/3}$ and $a_dV^{2/3}$ with
\begin{equation}
a_s=3\gamma_{111}w^{1/3},\qquad a_d=3\gamma_{111}(5v)^{1/3}.
\end{equation}
The second coefficient includes the twin boundaries. From \eqref{v} and \eqref{w},
\begin{equation}
w-5v=\tfrac{\sqrt3}{4}\left[1-5(9\tau+9\tau^2-5\tau^3)\right]-\tfrac23(\sqrt3-\beta)^3 .
\label{gain}
\end{equation}
The difference $\Delta a=a_s-a_d$ has the sign of this expression. At $\tau=0$ it is positive for $\beta>\sqrt3/2$. A positive twin energy lowers it.

\paragraph{8. The gap and the field that closes it.}
The two twin planes of a segment enclose the angle $\arccos(1/3)$. Five segments leave the gap
\begin{equation}
\omega=2\pi-5\arccos\tfrac13 ,
\end{equation}
which is 7.36 degrees. Closing it creates a wedge disclination. In a cylinder of radius $R$, to first order in $\omega$, the closing displacement is $u_\theta=\kappa r\theta$ with $\kappa=\omega/2\pi$. Let $u_r=u(r)$ and $u_z=0$. The strains are
\begin{equation}
\varepsilon_{rr}=u',\qquad \varepsilon_{\theta\theta}=\frac ur+\kappa,\qquad \varepsilon_{r\theta}=0 .
\end{equation}
With the Lam\'e constant $\lambda$ and tension counted positive, $\sigma_{rr}=(\lambda+2G)\varepsilon_{rr}+\lambda\varepsilon_{\theta\theta}$, and $\sigma_{\theta\theta}$ follows by exchanging the strains. Radial equilibrium, $(r\sigma_{rr})'=\sigma_{\theta\theta}$, becomes
\begin{equation}
u''+\frac{u'}r-\frac u{r^2}=\frac{2G\kappa}{(\lambda+2G)\,r}.
\end{equation}
For $u=g\kappa r\ln r$ the left side is $2g\kappa/r$, so $g=G/(\lambda+2G)$. The homogeneous solutions are $r$ and $1/r$; the second is dropped because the displacement must stay finite on the axis. The condition $\sigma_{rr}(R)=0$ fixes the coefficient of the first:
\begin{equation}
u=\kappa r\left(g\ln\frac rR-\frac12\right).
\end{equation}
Inserting this and using $(\lambda+G)/(\lambda+2G)=1/[2(1-\nu)]$ gives
\begin{equation}
\sigma_{rr}=\frac{G\kappa}{1-\nu}\ln\frac rR,\qquad
\sigma_{\theta\theta}=\frac{G\kappa}{1-\nu}\left(\ln\frac rR+1\right).
\end{equation}
The hoop stress is tensile near the surface and compressive near the axis. The axial stress is $\nu(\sigma_{rr}+\sigma_{\theta\theta})$. Its integral over the section is proportional to $\int_0^1 s(2\ln s+1)\,ds=0$, so the condition $u_z=0$ needs no net axial force.

\paragraph{9. Why the elastic term grows as the volume.}
Put $s=r/R$. The energy per length is
\begin{align}
\frac{U}{L}&=\int_0^R\tfrac12(\sigma_{rr}\varepsilon_{rr}+\sigma_{\theta\theta}\varepsilon_{\theta\theta})\,2\pi r\,dr\nonumber\\
&=\frac{\pi G\kappa^2R^2}{1-\nu}\int_0^1 s\left(2g\ln^2 s+2g\ln s+\tfrac12\right)ds .
\end{align}
Since $\int_0^1 s\ln^2 s\,ds=1/4$ and $\int_0^1 s\ln s\,ds=-1/4$, the terms with $g$ cancel and the integral is $1/4$. Thus
\begin{equation}
\frac UL=\frac{G\omega^2R^2}{16\pi(1-\nu)} .
\end{equation}
The logarithmic stress at the axis gives a finite energy. Division by the section $\pi R^2$ removes the radius:
\begin{equation}
b=\frac{G\omega^2}{16\pi^2(1-\nu)} .
\end{equation}
By the premise on the elastic energy, a particle of volume $V$ stores $bV$.

\paragraph{10. The crossover.}
The two energies are
\begin{equation}
E_s=a_sV^{2/3},\qquad E_d=a_dV^{2/3}+bV ,
\end{equation}
and their difference is $E_d-E_s=V^{2/3}(bV^{1/3}-\Delta a)$. If $\Delta a>0$, the twinned particle has the lower energy for $V<V_c$, where
\begin{equation}
V_c^{1/3}=\frac{\Delta a}{b}
=\frac{48\pi^2(1-\nu)\,\gamma_{111}}{G\,\omega^2}\left[w^{1/3}-(5v)^{1/3}\right].
\label{final}
\end{equation}
If $\Delta a\le0$, the single crystal has the lower energy at every $V>0$.

\paragraph{11. Numbers for a silver model particle.}
The compiled room-temperature stiffnesses of silver listed by D. N. Blaschke are $C_{11}=$ 123.99 GPa, $C_{12}=$ 93.67 GPa and $C_{44}=$ 46.12 GPa. The isotropic medium is taken as their Voigt average, which preserves the tensor sums $C_{iijj}=9B$ and $C_{ijij}=3B+10G$, with $B$ the bulk modulus:
\begin{equation}
B=\frac{C_{11}+2C_{12}}3,\qquad G=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad \nu=\frac{3B-2G}{2(3B+G)} .
\end{equation}
This gives $G=$ 33.7 GPa, $\nu=$ 0.353 and $b=$ 5.45 MPa, that is, the same number of MJ/m$^3$.

The interface energies are assumed parameters of the model: $\gamma_{111}=$ 1.2 J/m$^2$, $\gamma_{100}=$ 1.3 J/m$^2$ and $\gamma_t=$ 0.01 J/m$^2$. They give $\beta=$ 1.083 and $\tau=$ 0.00417, which satisfy \eqref{range}. Then $w^{1/3}=$ 1.80043 and $(5v)^{1/3}=$ 1.78283, so that $\Delta a=$ 0.0634 J/m$^2$. Equation \eqref{final} yields
\begin{equation}
V_c^{1/3}=\text{11.6 nm},
\end{equation}
and a sphere of volume $V_c$ has a diameter of 14.4 nm.

With $\gamma_t=0$ and the other parameters unchanged, $V_c^{1/3}$ would be 17.3 nm. By \eqref{gain}, the surface gain vanishes at $\gamma_t=$ 0.0305 J/m$^2$. The crossover size is thus a result for the assumed interface energies, with silver entering through its stiffnesses.